\section*{Shot Noise of One-Way Tunnelling Through a Single Trap, part 1}

(Sections cited here and not found follow in the second part.)

\section{Counting electrons through one trap}

In a model gate stack of 0.7 nm SiO$_2$ and 5.0 nm HfO$_2$, one trap lying 1.73 nm inside the HfO$_2$ carries a current of 9.5 fA. The low-frequency noise density of this current is $1.52\times10^{-33}$ A$^2$/Hz. Electrons that crossed independently of one another and carried the same current would produce $3.04\times10^{-33}$ A$^2$/Hz, twice as much. If the trap is moved by 0.2 nm towards either electrode, with the stack and the voltage held fixed, the noise rises from 0.50 to 0.74 of the value for independent electrons. Two things need explaining: why a trap can halve the noise, and why it does so at one particular depth.

The trap is described by its occupation $n$, which is 0 or 1. An empty trap captures an electron from the cathode with probability $c\,dt$ in a short time $dt$, and a filled trap gives its electron to the anode with probability $e\,dt$. The letter $e$ is a rate throughout, and the elementary charge is written $q$. The rate $c$ is the total rate of capture. If an electron of each spin can enter at rate $\Gamma$, then $c=2\Gamma$, whereas the single electron on the trap leaves at the rate $e$ whatever its spin.

Four assumptions are contained in this description. The trap never holds two electrons. The rates are constant and do not depend on how long the trap has been empty or filled. No electron returns to the cathode or enters from the anode. No other current flows beside the one through the trap.

The noise convention has to be fixed before a factor of two can mean anything. Let $i(t)$ be a stationary current of mean $I$, and let $C(\tau)$ be the covariance of $i(t)$ and $i(t+\tau)$. The one-sided spectral density, defined for positive frequencies $f$, is
\begin{equation}
S(f)=2\int_{-\infty}^{\infty}C(\tau)\cos(2\pi f\tau)\,d\tau .
\end{equation}
The charge passed in a time $T$ is $Q=\int_0^T i\,dt$. Its variance is a double integral of $C(t-t')$ over a square of side $T$. The points of the square with $t-t'=\tau$ have the weight $T-|\tau|$, so
\begin{equation}
\frac{\mathrm{Var}(Q)}{T}=\int_{-T}^{T}\left(1-\frac{|\tau|}{T}\right)C(\tau)\,d\tau
\;\longrightarrow\;\int_{-\infty}^{\infty}C(\tau)\,d\tau=\frac{S(0)}{2}
\end{equation}
for long $T$, provided that correlations die out fast enough, as they do here. If $N$ electrons have passed, $Q=qN$, and therefore
\begin{equation}
S(0)=2q^2\lim_{T\to\infty}\frac{\mathrm{Var}(N)}{T}.
\end{equation}
For independent events at mean rate $R$ the count has a Poisson distribution, whose variance equals its mean $RT$. Then $S(0)=2q^2R=2qI$. The Fano factor compares the actual noise with this value:
\begin{equation}
F=\frac{S(0)}{2qI}=\lim_{T\to\infty}\frac{\mathrm{Var}(N)}{\langle N\rangle}.
\end{equation}

Let $N$ now be the number of emissions into the anode since $t=0$. The charge seen by the external circuit is not quite $qN$ at every moment, a point taken up below. Let $P_n(N,t)$ be the joint probability of occupation $n$ and count $N$. Capture changes $n$ from 0 to 1 and leaves $N$ alone. Emission changes $n$ from 1 to 0 and raises $N$ by one. Balancing gains and losses gives
\begin{align}
\frac{dP_0(N)}{dt}&=-cP_0(N)+eP_1(N-1),\\
\frac{dP_1(N)}{dt}&=-eP_1(N)+cP_0(N),
\end{align}
with $P_1(-1)=0$. The mean occupation is $p=\sum_N P_1(N)$. Summing the second equation over $N$, and using $\sum_N P_0(N)=1-p$, yields
\begin{equation}
\frac{dp}{dt}=-ep+c(1-p)=c-ap,\qquad a=c+e .
\end{equation}
Any departure of $p$ from its stationary value decays as $\exp(-at)$. The stationary value and the mean emission rate are
\begin{equation}
p=\frac{c}{a},\qquad R=ep=\frac{ce}{c+e}.
\end{equation}
The last expression is the inverse of $1/c+1/e$, the mean time to fill the trap plus the mean time to empty it. From here on the trap is taken to be stationary at $t=0$, so $p$ is constant.

The moments of the count follow from the same equations. In the sum of the two balance equations the capture terms cancel. Multiplying that sum by $N$, summing, and shifting the index in the gain term gives
\begin{equation}
\frac{d\langle N\rangle}{dt}=e\sum_N\left[(N+1)-N\right]P_1(N)=ep .
\end{equation}
Multiplying by $N^2$ instead gives
\begin{equation}
\frac{d\langle N^2\rangle}{dt}=e\sum_N\left[(N+1)^2-N^2\right]P_1(N)=2e\langle Nn\rangle+ep,
\end{equation}
because $\langle Nn\rangle=\sum_N N P_1(N)$. The variance therefore depends on how the past count is correlated with the present occupation. That correlation has its own equation, found by multiplying the balance equation for $P_1$ by $N$ and summing:
\begin{equation}
\frac{d\langle Nn\rangle}{dt}=-e\langle Nn\rangle+c\left(\langle N\rangle-\langle Nn\rangle\right)=c\langle N\rangle-a\langle Nn\rangle .
\end{equation}
The set closes at this point, and no approximation has been needed to close it.

Both $\langle N\rangle$ and $\langle Nn\rangle$ grow with time. Their growth is removed by using the covariance $K=\langle Nn\rangle-\langle N\rangle p$. Since $p$ is constant,
\begin{align}
\frac{dK}{dt}&=c\langle N\rangle-a\langle Nn\rangle-ep^2\nonumber\\
&=c\langle N\rangle-a\left(K+\langle N\rangle p\right)-ep^2\nonumber\\
&=-aK-ep^2 ,
\end{align}
where the terms in $\langle N\rangle$ cancel because $ap=c$. The count starts at zero, so $K(0)=0$ and
\begin{equation}
K(t)=-\frac{ep^2}{a}\left[1-\exp(-at)\right].
\end{equation}

The sign carries the physics. Each emission leaves the trap empty. A time $\tau$ later the mean occupation has recovered to $p[1-\exp(-a\tau)]$, which is still $p\exp(-a\tau)$ below its stationary value. Emissions occur at the rate $ep$, so adding their deficits over the past gives
\begin{equation}
-\int_0^t ep\;p\exp(-a\tau)\,d\tau=-\frac{ep^2}{a}\left[1-\exp(-at)\right],
\end{equation}
which is $K(t)$ again. A history with more emissions than the mean thus tends to leave the trap emptier than the mean, and the next emission is delayed. This negative feedback makes the stream of electrons more regular.

The variance is $\langle N^2\rangle-\langle N\rangle^2$. Its rate of growth is
\begin{equation}
\frac{d\,\mathrm{Var}(N)}{dt}=2e\langle Nn\rangle+ep-2\langle N\rangle ep=ep+2eK .
\end{equation}
The first term is the Poisson result, and the second is the effect of the feedback. At long times $K\to-ep^2/a$, and division by $R=ep$ gives
\begin{equation}
F=1-\frac{2ep}{a}=1-\frac{2ce}{(c+e)^2}=\frac{c^2+e^2}{(c+e)^2}.
\end{equation}
The last step uses $(c+e)^2-2ce=c^2+e^2$. To locate the minimum, subtract one half:
\begin{align}
F-\frac12&=\frac{2c^2+2e^2-(c^2+2ce+e^2)}{2(c+e)^2}\nonumber\\
&=\frac{(c-e)^2}{2(c+e)^2}\ge 0 .
\end{align}
Equality requires $c=e$. The minimum of one half is therefore reached at equal capture and emission rates and at no other finite ratio. For a trap that either spin may enter, the condition reads $2\Gamma=e$, not $\Gamma=e$.

A numerical case tests the chain of moments. For $c=1$ and $e=0.4$ in an arbitrary unit, the joint distribution of $n$ and $N$ was propagated directly, and the slope of its variance was taken between $t=12$ and $t=24$. The resulting Fano factor is 0.591837. The formula gives $(1+0.16)/1.96=0.591837$. The covariance at $t=24$ is $-0.145773$, in agreement with $-ep^2/a=-0.4/1.4^3$.

The result depends on the ratio of the rates alone. Since $p=c/a$ and $1-p=e/a$, it may also be written $F=1-2p(1-p)$, so the minimum belongs to a trap that is filled half of the time. At $c/e=2$ the Fano factor is 0.556, at 10 it is 0.835, and at 100 it is 0.980. Inverting the ratio gives the same values, because the formula is symmetric in $c$ and $e$. When one rate is much larger than the other, the fast step takes almost no time. Each passage then waits for a single random event, and Poisson noise returns.

A minimum of $F$ is not a minimum of the noise itself. If $e$ is held fixed and $c$ is reduced towards zero, $F$ tends to one, yet $S(0)=2qIF$ tends to zero with the current. The Fano factor measures regularity at a given current.

The time between emissions gives a second reading of the same formula. After an emission the trap must first fill and then empty. These waits are independent and exponentially distributed, with means $1/c$ and $1/e$ and variances $1/c^2$ and $1/e^2$. Their sum has mean $\mu=1/c+1/e$ and variance $\sigma^2=1/c^2+1/e^2$. After many emissions, the time of the $M$th has mean $M\mu$ and variance $M\sigma^2$. A delay $\delta t$ lowers the count at a fixed time by about $\delta t/\mu$, so with $M\approx T/\mu$
\begin{equation}
\mathrm{Var}(N)\approx\frac{T}{\mu}\frac{\sigma^2}{\mu^2},\qquad
F=\frac{\sigma^2}{\mu^2}=\frac{1/c^2+1/e^2}{(1/c+1/e)^2}=\frac{c^2+e^2}{(c+e)^2}.
\end{equation}
Two equal independent waits double both the mean and the variance of one. The variance divided by the squared mean is then $2/4$, and this is the origin of the one half.

If emissions are counted in a finite window $T$, the limit is approached gradually. Integrating $ep+2eK(t)$ from 0 to $T$ and dividing by $epT$ gives
\begin{equation}
F_T=1-\frac{2ce}{a^2}\left[1-\frac{1-\exp(-aT)}{aT}\right].
\end{equation}
For $aT\ll1$ the square bracket is close to $aT/2$ and $F_T\approx1-RT$: a short window rarely contains two electrons, so it cannot reveal their spacing. For $aT\gg1$ the excess $F_T-F$ falls as $2ce/(a^3T)$. Zero frequency in this problem means times much longer than $1/a$.

The circuit also responds to an electron before it reaches the anode. Let $s_1$ and $s_2$ be the sums of thickness divided by permittivity on the cathode and anode sides of the trap. Spread the trapped charge over its plane with density $\sigma_t$, and let $D_1$ and $D_2$ be the extra displacement fields on the two sides. At fixed electrode voltages
\begin{equation}
D_2-D_1=\sigma_t,\qquad D_1s_1+D_2s_2=0,\qquad
D_2=\sigma_t\frac{s_1}{s_1+s_2}.
\end{equation}
The anode thus receives an induced charge of opposite sign, equal to the share $\alpha=s_1/(s_1+s_2)$ of the trapped charge. A point charge induces the same total, since the layers are uniform along the plane. The circuit therefore records $\alpha q$ at capture and $(1-\alpha)q$ at emission. If $N_c$ is the number of captures,
\begin{equation}
\frac{Q}{q}=\alpha N_c+(1-\alpha)N=N+\alpha\Delta,\qquad \Delta=n(T)-n(0).
\end{equation}
Here $\Delta$ is $-1$, 0 or 1. It adds at most $\alpha^2$ to the variance directly, and through its covariance with $N$ at most $2\alpha\sqrt{\mathrm{Var}(N)}$, which grows as $\sqrt T$. Both vanish on division by $T$ for long $T$, so $F$ does not depend on $\alpha$. In a finite window the noise of the measured charge does depend on $\alpha$, and $F_T$ applies only to counted emissions.

The formula changes as soon as a trapped electron can go back. Suppose that it returns to the cathode at rate $r$. The trap then loses electrons at the rate $e+r$, while $N$ still counts the emissions into the anode. The derivation runs as before with $a=c+e+r$, and gives
\begin{equation}
F=1-\frac{2ce}{(c+e+r)^2}.
\end{equation}
Because $ce\le(c+e)^2/4$, this exceeds one half for every $r>0$. For $c=e=r$ it equals $7/9$. One-way transport is thus a condition for reaching one half, and whether a given trap meets it is a matter of energies and temperature.

\section{The trap in a gate stack}

The first half considered a trap that fills at the total rate $c$ and empties at the rate $e$, with $a=c+e$ and mean electron rate $R=ce/a$. Its Fano factor, the noise density divided by $2qI$, is
\begin{equation}
F=\frac{c^2+e^2}{(c+e)^2},
\end{equation}
with the minimum $1/2$ at $c=e$. If the trapped electron can return to the cathode at rate $r$, then $F=1-2ce/(c+e+r)^2$. In a counting window $T$ the value $F$ is approached once $aT\gg1$. What remains is to find where in a dielectric the two rates are equal, and how much a real stack disturbs the result.

The example is an n-channel silicon transistor with a SiO$_2$ interlayer, a HfO$_2$ film and a TiN gate, at 300 K. Its parameters are rough typical values. The layers are 0.7 and 5.0 nm thick, with relative permittivities 3.9 and 20. The conduction-band edge of SiO$_2$ lies 3.1 eV above that of silicon, and that of HfO$_2$ lies 1.5 eV above it. The tunnelling masses are 0.50 and 0.20 electron masses. The trap level is 1.3 eV below the HfO$_2$ band edge at the same place, and the gate Fermi level is 1.95 eV below the HfO$_2$ band edge at the gate. Energies are counted from the silicon band edge at the interface.

The field in the HfO$_2$ is set to 1.00 MV/cm. Without charge at the interface between the dielectrics, the product of permittivity and field is continuous. The SiO$_2$ field is then $1.00\times20/3.9=5.13$ MV/cm. The voltage drops are $0.513\ \mathrm{V/nm}\times0.7\ \mathrm{nm}=0.359$ V in the SiO$_2$ and 0.500 V in the HfO$_2$.

The electrons in the channel start from a quantized level. The surface field of the silicon is $5.13\times3.9/11.7=1.71$ MV/cm. If the channel electrons supply all the charge that ends this field, the field averaged over them is half the surface value, $\mathcal E_w=0.855$ MV/cm, since each layer of charge feels the field of the charge behind it. In a uniform field with a hard wall at $z=0$, the wave function obeys
\begin{equation}
-\frac{\hbar^2}{2m}\psi''+q\mathcal E_wz\,\psi=E\psi,\qquad \psi(0)=0 .
\end{equation}
With the length $\ell=(\hbar^2/2mq\mathcal E_w)^{1/3}$ and $\xi=z/\ell-E/(q\mathcal E_w\ell)$ this becomes $\psi''(\xi)=\xi\psi$, whose decaying solution is the Airy function. Its first zero, at $\xi=-2.338$, must fall on the wall. The lowest level is therefore
\begin{equation}
E_s=2.338\left(\frac{\hbar^2}{2m}\right)^{1/3}(q\mathcal E_w)^{2/3}=0.157\ \mathrm{eV}
\end{equation}
for a mass of 0.92 electron masses normal to the interface. The uniform field is an approximation. The actual field is strongest at the interface, and a self-consistent electrostatic calculation with all electrons in the lowest level gives 0.21 eV. With that value the trap considered below would have $c/e\approx1.4$ and $F\approx0.51$, and the balanced plane would lie about 0.04 nm deeper.

One-way transport through a single trap has a minimum Fano factor of one half, reached when the capture and emission rates are equal, and the fields and the channel level of the example stack are now fixed. It remains to calculate the tunnelling rates, find the depth at which they balance, and see how much a real stack disturbs the result.
